**Hydrostatic gap change of biaxially stretched GaAs(001)**

For in-plane strain e and a stress-free normal, the gap to the valence mean changes by dEg = 2ae(1 - C12/C11), where a is the gap deformation potential and C11 and C12 are elastic constants. With e = 0.013 and a = -8.3 eV, the output gives -0.1179 eV; a clamped normal would give -0.2158 eV. The program asserts the normal strain against a solution of the full elastic tensor and against a Keating crystal relaxed numerically. A tight-binding crystal with round parameters tests the trace rule: traceless strains leave the gap to the valence mean unchanged to first order, within numerical tolerance, while the valence top moves. Diagonalization of a six-state valence matrix confirms the heavy- and light-hole formulas. With this splitting included, the lowest gap changes by -0.1797 eV. The program also asserts the hard-wall confinement energy against a finite-difference solution, and it prints estimates of finite-strain and temperature effects.

## Program and output

```python
"""Hydrostatic gap change of a biaxially stretched GaAs(001) layer.

Result under test:  dEg = a*(2*e + e_n) = 2*a*e*(1 - C12/C11)
  e    in-plane strain (tension positive)
  e_n  strain along the stress-free normal, -2*(C12/C11)*e
  a    gap deformation potential dEg/d(ln V), eV
  C11, C12, C44  cubic elastic constants, GPa
The gap is taken from the conduction edge to the mean valence level.
Also tested: valence splitting by shear strain (b, spin-orbit splitting D).
Material values are rough typical ones near room temperature.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# ---------------------------------------------------------------- inputs
a_gap = -8.3
e = 0.013
lat_gaas, lat_al = 0.5653, 0.405          # nm
C11, C12, C44 = 119.0, 54.0, 60.0         # GPa
b_shear, D_so = -2.0, 0.34                # eV
gap0 = 1.42                               # eV
temperature = 300.0                       # K
alpha_al, alpha_gaas = 23e-6, 6e-6        # 1/K
gap_slope = -0.45e-3                      # eV/K
heating = 100.0                           # K
slab_nm, mass_ratio = 5.0, 0.067

# ------------------------------------------------------ derived formulas
ratio = C12 / C11
e_n = -2 * ratio * e
trace = 2 * e + e_n
shift = a_gap * trace
shift_clamped = a_gap * 2 * e

# ------------------------------------- lattice matching by direct search
side_gaas = lat_gaas / np.sqrt(2)
net_al = lat_al / np.sqrt(2)
vectors = [(m, n) for m in range(4) for n in range(4) if m + n > 0]
best = min(vectors, key=lambda v: abs(net_al * np.hypot(*v) - side_gaas))
misfit = net_al * np.hypot(*best) / side_gaas - 1
angle = np.degrees(np.arctan2(best[1], best[0]))
assert best == (1, 1)
assert abs(misfit - (np.sqrt(2) * lat_al / lat_gaas - 1)) < 1e-12
assert abs(misfit - e) < 5e-4             # 1.3 percent is a rounded value

# ------------------------- full elastic tensor with a stress-free normal
d3 = np.eye(3)
stiff = (C12 * np.einsum('ij,kl->ijkl', d3, d3)
         + C44 * (np.einsum('ik,jl->ijkl', d3, d3)
                  + np.einsum('il,jk->ijkl', d3, d3)))
for i in range(3):
    stiff[i, i, i, i] += C11 - C12 - 2 * C44


def stress(strain):
    return np.einsum('ijkl,kl->ij', stiff, strain)


free_modes = []
for i in range(3):
    mode = np.zeros((3, 3))
    mode[i, 2] = mode[2, i] = 1.0
    free_modes.append(mode)
in_plane = np.diag([e, e, 0.0])
matrix = np.array([stress(m)[:, 2] for m in free_modes]).T
amplitudes = np.linalg.solve(matrix, -stress(in_plane)[:, 2])
full_strain = in_plane + sum(x * m for x, m in zip(amplitudes, free_modes))
assert abs(full_strain[2, 2] - e_n) < 1e-12
assert np.allclose(full_strain, np.diag([e, e, e_n]), atol=1e-12)
layer_stress = stress(full_strain)
mean_stress = np.trace(layer_stress) / 3
bulk_modulus = np.trace(stress(np.eye(3))) / 9
assert abs(bulk_modulus - (C11 + 2 * C12) / 3) < 1e-10
pressure_coefficient = -a_gap / bulk_modulus      # eV/GPa
shift_pressure = pressure_coefficient * (-mean_stress)
assert abs(shift_pressure - shift) < 1e-10

# --------------------- Keating bond-force crystal, relaxed at finite strain
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
bend = (1 - ratio) / (1 + 3 * ratio)      # bending/stretching force ratio


def keating(ex, ey, ez):
    r = bonds * (1 + np.array([ex, ey, ez]))
    stretch = sum((v @ v - 3.0)**2 for v in r)
    bending = sum((u @ v + 1.0)**2 for u, v in itertools.combinations(r, 2))
    return stretch + 2 * bend * bending   # angles at both atoms


h = 1e-3
k11 = (keating(h, 0, 0) + keating(-h, 0, 0) - 2 * keating(0, 0, 0)) / h**2
k12 = (keating(h, h, 0) + keating(-h, -h, 0)
       - keating(h, -h, 0) - keating(-h, h, 0)) / (4 * h**2)
assert abs(k12 / k11 - ratio) < 1e-5


def relaxed_normal(s):
    return minimize_scalar(lambda z: keating(s, s, z), bounds=(-3 * s, 0),
                           method='bounded', options={'xatol': 1e-12}).x


e_n_keating = relaxed_normal(e)
assert abs(e_n_keating / e_n - 1) < 0.02          # finite-strain terms
small = e / 100
assert abs(relaxed_normal(small) / (-2 * ratio * small) - 1) < 3e-4
log_volume = 2 * np.log(1 + e) + np.log(1 + e_n_keating)
shift_finite = a_gap * log_volume
assert abs(shift_finite / shift - 1) < 0.05

# ---------------- tight-binding zincblende crystal at the zone centre
# Round model parameters; couplings fall as 1/(bond length)^2.
onsite = np.array([-18.0, -8.5, -8.5, -8.5, -11.5, -5.5, -5.5, -5.5])
hop_unit = const.hbar**2 / const.m_e / const.e * 1e20     # eV angstrom^2
ss, sp, pp_sigma, pp_pi = -1.3, 1.4, 2.2, -0.6


def levels(strain):
    block = np.zeros((4, 4))
    for bond in bonds * (10 * lat_gaas / 4):
        r = (np.eye(3) + strain) @ bond
        length = np.linalg.norm(r)
        c = r / length
        one = np.zeros((4, 4))
        one[0, 0] = ss
        one[0, 1:] = sp * c
        one[1:, 0] = -sp * c
        one[1:, 1:] = (pp_sigma - pp_pi) * np.outer(c, c) + pp_pi * np.eye(3)
        block += one * hop_unit / length**2
    ham = np.diag(onsite)
    ham[:4, 4:] = block
    ham[4:, :4] = block.T
    return np.linalg.eigvalsh(ham)


def mean_gap(strain):
    ev = levels(strain)
    return ev[4] - ev[1:4].mean()


h = 1e-4
iso = np.eye(3) / 3
a_model = (mean_gap(h * iso) - mean_gap(-h * iso)) / (2 * h)
assert a_model < -1.0
tetragonal = np.diag([1.0, 1.0, -2.0])
mixed = np.array([[0.7, 0.4, -0.3], [0.4, -1.1, 0.5], [-0.3, 0.5, 0.4]])
traceless_slopes = []
for t in (tetragonal, mixed):
    slope = (mean_gap(h * t) - mean_gap(-h * t)) / (2 * h)
    traceless_slopes.append(abs(slope))
    assert abs(slope) < 1e-4
top_slope = (levels(h * tetragonal)[3] - levels(0 * tetragonal)[3]) / h
assert top_slope > 0.5                    # the valence top does move
for s, tol in ((e, 0.05), (e / 10, 0.005)):
    layer = np.diag([s, s, -2 * ratio * s])
    change = mean_gap(layer) - mean_gap(0 * layer)
    assert abs(change / (a_model * np.trace(layer)) - 1) < tol

# ---------------------- valence splitting from a six-state matrix
Q = -b_shear * (e - e_n)
lh_formula = 0.5 * (Q - D_so + np.sqrt(D_so**2 + 2 * D_so * Q + 9 * Q**2))
hh_formula = -Q
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1.0, -1.0
L = [-1j * levi[k] for k in range(3)]
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
spin_orbit = D_so / 3 * (sum(np.kron(L[k], pauli[k]) for k in range(3))
                         - np.eye(6))
shear = -3 * b_shear * sum(
    full_strain[k, k] * (L[k] @ L[k] - 2 / 3 * np.eye(3)) for k in range(3))
valence0 = np.linalg.eigvalsh(spin_orbit)
valence = np.linalg.eigvalsh(spin_orbit + np.kron(shear, np.eye(2)))
assert np.allclose(valence0, [-D_so] * 2 + [0] * 4, atol=1e-12)
assert np.allclose(valence[4:], lh_formula, atol=1e-10)
assert np.allclose(valence[2:4], hh_formula, atol=1e-10)
assert abs(valence.mean() - valence0.mean()) < 1e-12
shift_lowest = shift - valence[-1]
assert shift_lowest < shift

# ------------------------------ temperature and slab confinement
thermal_strain = (alpha_al - alpha_gaas) * heating
thermal_shift = a_gap * 2 * (1 - ratio) * thermal_strain
own_shift = gap_slope * heating
width = slab_nm * 1e-9
mass = mass_ratio * const.m_e
confinement = (const.hbar * np.pi / width)**2 / (2 * mass) / const.e
points = 1000
step = width / (points + 1)
kinetic = const.hbar**2 / (2 * mass * step**2) / const.e
ground = eigh_tridiagonal(np.full(points, 2 * kinetic),
                          np.full(points - 1, -kinetic),
                          eigvals_only=True, select='i',
                          select_range=(0, 0))[0]
assert abs(ground / confinement - 1) < 1e-4
kT = const.k * temperature / const.e
current_factor = np.exp(-shift / kT)

assert abs(shift + 0.12) < 0.005          # the value claimed in the topic

# --------------------------------------------------------------- output
print(f"GaAs lattice constant: {lat_gaas:.4f} nm")
print(f"Al lattice constant: {lat_al:.4f} nm")
print(f"GaAs surface cell side: {side_gaas:.4f} nm")
print(f"angle of Al cubic edge to Al primitive net: {angle:.0f} deg")
print(f"misfit from lattice constants: {100*misfit:.2f} percent")
print(f"in-plane strain used: {100*e:.2f} percent")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"C12/C11: {ratio:.4f}")
print(f"normal strain, linear: {100*e_n:.3f} percent")
print(f"volume strain (trace): {100*trace:.3f} percent")
print(f"gap deformation potential: {a_gap:.1f} eV")
print(f"HYDROSTATIC GAP CHANGE: {shift:.4f} eV")
print(f"same in meV: {1000*shift:.1f} meV")
print(f"in-plane stress: {layer_stress[0, 0]:.3f} GPa")
print(f"mean stress: {mean_stress:.3f} GPa")
print(f"bulk modulus: {bulk_modulus:.2f} GPa")
print(f"pressure coefficient of gap: {pressure_coefficient:.4f} eV/GPa")
print(f"gap change by pressure route: {shift_pressure:.4f} eV")
print(f"gap change with clamped normal: {shift_clamped:.4f} eV")
print(f"normal strain, Keating crystal: {100*e_n_keating:.3f} percent")
print(f"log volume change, Keating: {100*log_volume:.3f} percent")
print(f"gap change with finite strain: {shift_finite:.4f} eV")
print(f"tight-binding model gap to valence mean: {mean_gap(0*iso):.3f} eV")
print(f"tight-binding model dEg/dlnV: {a_model:.3f} eV")
print(f"largest traceless-strain slope: {max(traceless_slopes):.1e} eV")
print(f"valence-top slope, strain (1,1,-2)h: {top_slope:.2f} eV")
print(f"shear deformation potential b: {b_shear:.1f} eV")
print(f"spin-orbit splitting D: {D_so:.2f} eV")
print(f"shear energy Q: {Q:.4f} eV")
print(f"light-hole edge shift by shear: {valence[-1]:.4f} eV")
print(f"heavy-hole edge shift by shear: {valence[2]:.4f} eV")
print(f"change of lowest gap, shear included: {shift_lowest:.4f} eV")
print(f"unstrained gap: {gap0:.2f} eV")
print(f"gap after hydrostatic part only: {gap0+shift:.3f} eV")
print(f"lowest gap, shear included: {gap0+shift_lowest:.3f} eV")
print(f"expansion coefficient Al: {alpha_al*1e6:.0f} per million per K")
print(f"expansion coefficient GaAs: {alpha_gaas*1e6:.0f} per million per K")
print(f"temperature rise considered: {heating:.0f} K")
print(f"added misfit on heating: {100*thermal_strain:.3f} percent")
print(f"gap change from added misfit: {thermal_shift:.4f} eV")
print(f"temperature slope of gap: {1000*gap_slope:.2f} meV/K")
print(f"gap's own change on heating: {own_shift:.4f} eV")
print(f"slab thickness: {slab_nm:.1f} nm")
print(f"electron mass ratio: {mass_ratio:.3f}")
print(f"hard-wall electron confinement: {confinement:.3f} eV")
print(f"temperature for current factor: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"current factor if one barrier takes all: {current_factor:.0f}")
print("finished without a failed check")
```

Running it gives:

```
GaAs lattice constant: 0.5653 nm
Al lattice constant: 0.4050 nm
GaAs surface cell side: 0.3997 nm
angle of Al cubic edge to Al primitive net: 45 deg
misfit from lattice constants: 1.32 percent
in-plane strain used: 1.30 percent
C11, C12, C44: 119, 54, 60 GPa
C12/C11: 0.4538
normal strain, linear: -1.180 percent
volume strain (trace): 1.420 percent
gap deformation potential: -8.3 eV
HYDROSTATIC GAP CHANGE: -0.1179 eV
same in meV: -117.9 meV
in-plane stress: 1.612 GPa
mean stress: 1.075 GPa
bulk modulus: 75.67 GPa
pressure coefficient of gap: 0.1097 eV/GPa
gap change by pressure route: -0.1179 eV
gap change with clamped normal: -0.2158 eV
normal strain, Keating crystal: -1.195 percent
log volume change, Keating: 1.381 percent
gap change with finite strain: -0.1147 eV
tight-binding model gap to valence mean: 1.882 eV
tight-binding model dEg/dlnV: -4.803 eV
largest traceless-strain slope: 3.7e-07 eV
valence-top slope, strain (1,1,-2)h: 14.22 eV
shear deformation potential b: -2.0 eV
spin-orbit splitting D: 0.34 eV
shear energy Q: 0.0496 eV
light-hole edge shift by shear: 0.0618 eV
heavy-hole edge shift by shear: -0.0496 eV
change of lowest gap, shear included: -0.1797 eV
unstrained gap: 1.42 eV
gap after hydrostatic part only: 1.302 eV
lowest gap, shear included: 1.240 eV
expansion coefficient Al: 23 per million per K
expansion coefficient GaAs: 6 per million per K
temperature rise considered: 100 K
added misfit on heating: 0.170 percent
gap change from added misfit: -0.0154 eV
temperature slope of gap: -0.45 meV/K
gap's own change on heating: -0.0450 eV
slab thickness: 5.0 nm
electron mass ratio: 0.067
hard-wall electron confinement: 0.224 eV
temperature for current factor: 300 K
thermal energy kT: 0.02585 eV
current factor if one barrier takes all: 96
finished without a failed check
```
